# Voronkov's critical ratio for vacancies and interstitials in growing silicon

A silicon crystal is pulled from its melt at constant speed \(V\). The interface stays at \(z=0\), where the temperature is the melting temperature \(T_m\), and the crystal fills \(z>0\), moving towards larger \(z\) as it cools. Vacancies (concentration \(c_v\)) and self-interstitials (\(c_i\)) enter at the interface with their equilibrium concentrations \(C_v\) and \(C_i\). They are carried along by the crystal, diffuse with diffusivities \(D_v\) and \(D_i\), and annihilate in pairs. The problem is to find which species survives in the cold crystal.

The model is one-dimensional and steady, with these assumptions:

- The temperature obeys \(1/T=1/T_m+Gz/T_m^2\), so that \(G>0\) is the magnitude of the temperature gradient at the interface.
- \(D_v\) and \(D_i\) are constant, with \(D_i>D_v\).
- Recombination is fast enough to keep the product \(c_vc_i\) at its local equilibrium value.
- Inside the crystal there are no other sources or sinks.

The numerical example uses round parameters in the rough regime of Czochralski silicon: \(T_m=1685\) K, mean formation energy \(E=4.0\) eV, \(C_i=6.0\times10^{14}\) cm\(^{-3}\), \(C_v=8.0\times10^{14}\) cm\(^{-3}\), \(D_i=5.0\times10^{-4}\) cm\(^2\)/s, \(D_v=4.0\times10^{-5}\) cm\(^2\)/s and \(G=3.0\) K/mm.

## (a) What is conserved?

**Find a quantity that recombination cannot change, and show that \(V\) and \(G\) enter the problem through \(\xi=V/G\) alone.**

Each species has a convective and a diffusive flux,
\[
j_v=Vc_v-D_v\frac{dc_v}{dz},\qquad j_i=Vc_i-D_i\frac{dc_i}{dz}.
\]
If \(R\) is the net number of pairs annihilated per volume and time, the steady state requires \(dj_v/dz=-R\) and \(dj_i/dz=-R\). Subtraction removes \(R\), so \(j_v-j_i\) is independent of \(z\). Deep in the crystal the equilibrium product tends to zero, at most one species survives, and its gradient vanishes. With \(\Delta_\infty\) for the limit of \(c_v-c_i\), the constant is \(V\Delta_\infty\):
\[
V(c_v-c_i)-D_v\frac{dc_v}{dz}+D_i\frac{dc_i}{dz}=V\Delta_\infty .
\]

The second relation is mass action. The equilibrium product varies as \(\exp[-(E_v+E_i)/kT]\), and \(E_v+E_i=2E\). With \(\theta=Gz\), a depth measured in kelvin, \(1/T-1/T_m=\theta/T_m^2\), and therefore
\[
c_vc_i=C_vC_i\,e^{-2\alpha\theta},\qquad \alpha=\frac{E}{kT_m^2}.
\]

Since \(d/dz=G\,d/d\theta\), division of the flux equation by \(G\) gives
\[
\xi(c_v-c_i-\Delta_\infty)=D_v\frac{dc_v}{d\theta}-D_i\frac{dc_i}{d\theta},\qquad \xi=\frac VG. \tag{1}
\]
Neither (1) nor mass action contains \(G\) separately. This remains true if the diffusivities depend on temperature, provided \(T\) is a function of \(\theta\) alone. It rests on fast recombination: the equation for a single species is \(D\,c''-\xi c'=R/G^2\), with primes for \(d/d\theta\), and a finite recombination rate would bring \(G\) back.

## (b) When does nothing survive?

**Find the ratio \(\xi_t\) at which \(\Delta_\infty=0\), and the conditions for it to exist.**

Mass action is satisfied identically by
\[
c_v=S\,e^{u},\qquad c_i=S\,e^{-u},\qquad S=S_0e^{-\alpha\theta},\quad S_0=\sqrt{C_vC_i},
\]
which leaves one unknown, \(u(\theta)\). The derivatives are
\[
c_v'=S e^{u}(u'-\alpha),\qquad c_i'=-S e^{-u}(u'+\alpha).
\]
Inserting them in (1) and dividing by \(S\) gives
\[
\xi(e^u-e^{-u})-\frac{\xi\Delta_\infty}{S}=D_ve^u(u'-\alpha)+D_ie^{-u}(u'+\alpha).
\]
With the terms in \(u'\) collected on the left,
\[
(D_ve^u+D_ie^{-u})\,u'=F(u)-\frac{\xi\Delta_\infty}{S}, \tag{2}
\]
\[
F(u)=(\xi+\alpha D_v)e^u-(\xi+\alpha D_i)e^{-u}.
\]

Set \(\Delta_\infty=0\). The function \(F\) increases with \(u\) and vanishes at \(u_0\), where
\[
e^{2u_0}=\frac{\xi+\alpha D_i}{\xi+\alpha D_v}. \tag{3}
\]
If \(u(0)>u_0\), then \(u'>0\) and \(u\) runs away. For large \(u\), equation (2) gives \(u'\to\alpha+\xi/D_v\), so \(c_v=Se^u\) grows as \(e^{\xi\theta/D_v}\), which is not a crystal in which nothing survives. If \(u(0)<u_0\), then \(c_i\) grows as \(e^{\xi\theta/D_i}\) in the same way. The acceptable solution is therefore the constant \(u=u_0\), and both species decay as \(e^{-\alpha\theta}\).

The interface fixes \(e^{2u(0)}=C_v/C_i\). Equating this to (3),
\[
C_v(\xi+\alpha D_v)=C_i(\xi+\alpha D_i)\;\Rightarrow\;\xi(C_v-C_i)=\alpha(D_iC_i-D_vC_v),
\]
\[
\boxed{\;\xi_t=\frac{E}{kT_m^2}\,\frac{D_iC_i-D_vC_v}{C_v-C_i}\;}\tag{4}
\]

A transition at positive speed needs numerator and denominator of the same sign. If \(C_v<C_i\), then \(D_i>D_v\) makes the numerator positive and the denominator negative, and no transition exists. The conditions are thus \(C_v>C_i\) and \(D_iC_i>D_vC_v\): vacancies must be more numerous, while interstitials must have the larger product of diffusivity and concentration.

## (c) Which species survives on each side?

**Show that vacancies survive for \(\xi>\xi_t\) and interstitials for \(\xi<\xi_t\), however far \(\xi\) is from \(\xi_t\).**

Let \(\Delta_\infty>0\), and suppose that \(u\le u_0\) at some depth. There \(F(u)\le0\), and the last term of (2) is negative, so \(u'<0\). Then \(u\) stays below \(u_0\) at all greater depths, and \(c_v=Se^u<Se^{u_0}\to0\). This contradicts a positive surviving vacancy concentration. Hence \(u>u_0\) everywhere, including the interface:
\[
\frac{C_v}{C_i}>\frac{\xi+\alpha D_i}{\xi+\alpha D_v}\;\Leftrightarrow\;\xi(C_v-C_i)>\alpha(D_iC_i-D_vC_v).
\]
For \(\Delta_\infty<0\) the same argument with signs reversed gives the opposite inequality, and \(\Delta_\infty=0\) gives equality. The three cases exclude one another, so each implication also holds in reverse. Under the conditions of part (b), \(\Delta_\infty\) has the sign of \(\xi-\xi_t\).

If instead \(C_i>C_v\), the left side of the last inequality is negative and the right side positive. Interstitials then survive at every speed.

In the limit of fast pulling, the diffusive terms in (1) become negligible beside \(\xi\), and \(\Delta_\infty\to C_v-C_i\): the crystal keeps the excess with which it was born.

## (d) What balances at the critical ratio?

**Interpret (4) as a balance of fluxes at the interface, and evaluate it for the example.**

At \(\xi_t\) both concentrations fall as \(e^{-\alpha Gz}\), so their surface gradients are \(-\alpha GC_v\) and \(-\alpha GC_i\). Equation (4) multiplied by \(G(C_v-C_i)\) reads
\[
V(C_v-C_i)=\alpha G\,(D_iC_i-D_vC_v).
\]
On the left is the excess of vacancies carried in by the moving crystal. On the right is the excess of interstitials that diffuse in, down the gradient that recombination maintains. When the two are equal, every vacancy finds an interstitial.

For the example, \(kT_m=0.1452\) eV, and
\[
\alpha=\frac{4.0}{0.1452\times1685}=0.01635\ \text{K}^{-1}.
\]
The products are \(D_iC_i=3.00\times10^{11}\) and \(D_vC_v=0.32\times10^{11}\) cm\(^{-1}\)s\(^{-1}\). Therefore
\[
\xi_t=0.01635\times\frac{2.68\times10^{11}}{2.0\times10^{14}}=2.19\times10^{-5}\ \frac{\text{cm}^2}{\text{K s}}=0.131\ \frac{\text{mm}^2}{\text{K min}} .
\]
At \(G=3.0\) K/mm the critical speed is \(0.131\times3.0=0.39\) mm/min. Each side of the flux balance is then \(1.31\times10^{11}\) cm\(^{-2}\)s\(^{-1}\).

## (e) How much survives near the transition?

**Find the slope \(d\Delta_\infty/d\xi\) at \(\xi_t\), and compare it with the estimate that keeps the surface gradients at their critical values.**

Write \(u=u_0+w\) with small \(w\). To first order (2) becomes
\[
A\,w'=B\,w-\frac{\xi\Delta_\infty}{S_0}e^{\alpha\theta},\qquad A=D_ve^{u_0}+D_ie^{-u_0}, \tag{5}
\]
\[
B=F'(u_0)=\alpha A+\xi(e^{u_0}+e^{-u_0}).
\]
The trial solution \(w=We^{\alpha\theta}\) gives \((B-\alpha A)W=\xi\Delta_\infty/S_0\), so
\[
W=\frac{\Delta_\infty}{S_0(e^{u_0}+e^{-u_0})}=\frac{\Delta_\infty}{C_v+C_i},
\]
where the last step uses the interface values at leading order.

The homogeneous solution \(a\,e^{\lambda\theta}\), with \(\lambda=B/A>\alpha\), could be added. The linear form holds down to the depth where \(w\) is of order one, that is, where \(e^{\alpha\theta}\sim(C_v+C_i)/|\Delta_\infty|\). For the added term to be no larger than order one there, \(a\) can be at most of order \((|\Delta_\infty|/(C_v+C_i))^{\lambda/\alpha}\). Since \(\lambda/\alpha>1\), this vanishes faster than \(W\) and does not affect the slope.

The interface value \(u(0)=\tfrac12\ln(C_v/C_i)\) is fixed, while \(u_0\) depends on \(\xi\) through (3). Hence, near \(\xi_t\),
\[
\Delta_\infty=(C_v+C_i)\left[\tfrac12\ln\frac{C_v}{C_i}-\tfrac12\ln\frac{\xi+\alpha D_i}{\xi+\alpha D_v}\right],
\]
\[
\frac{d\Delta_\infty}{d\xi}=\frac{C_v+C_i}{2}\,\frac{\alpha(D_i-D_v)}{(\xi+\alpha D_i)(\xi+\alpha D_v)} .
\]
From (4), the two brackets at \(\xi_t\) are
\[
\xi_t+\alpha D_i=\frac{\alpha C_v(D_i-D_v)}{C_v-C_i},\qquad \xi_t+\alpha D_v=\frac{\alpha C_i(D_i-D_v)}{C_v-C_i},
\]
and so
\[
\left.\frac{d\Delta_\infty}{d\xi}\right|_{\xi_t}=\frac{(C_v+C_i)(C_v-C_i)^2}{2C_vC_i\,\alpha(D_i-D_v)} . \tag{6}
\]

With frozen surface gradients, (1) at \(\theta=0\) would give \(\Delta_\infty=(C_v-C_i)(1-\xi_t/\xi)\), whose slope is \((C_v-C_i)/\xi_t\). This is too steep. For \(\Delta_\infty>0\) the solution has \(u'(0)=\alpha\Delta_\infty/(C_v+C_i)>0\), which flattens the vacancy profile and steepens the interstitial profile. Fewer vacancies and more interstitials diffuse in, and both changes reduce the surviving excess.

In the example, (6) times \(\xi_t\) is \(1.70\times10^{14}\) cm\(^{-3}\) per unit relative change of \(\xi\), against \(2.00\times10^{14}\) cm\(^{-3}\) for frozen gradients, which is 18 % more.

For finite distances from \(\xi_t\), equation (1) with mass action was integrated numerically from \(\theta=600\) K back to the interface, and \(\Delta_\infty\) was adjusted until the excess there equalled \(C_v-C_i\). At fixed \(G=3.0\) K/mm:

| \(V\) (mm/min) | \(\xi/\xi_t\) | \(\Delta_\infty\), integrated (\(10^{14}\) cm\(^{-3}\)) | linear law (\(10^{14}\) cm\(^{-3}\)) |
|---|---|---|---|
| 0.35 | 0.888 | −0.21 | −0.19 |
| 0.45 | 1.141 | +0.21 | +0.24 |

The slower crystal retains interstitials, the faster one vacancies. Both integrated values lie below the straight line, by about a tenth of their size. The survivors amount to about 3 % of the vacancies that entered, so nearly all defects annihilate.

## (f) Over what depth is the outcome decided?

**Find how strongly a disturbance at depth \(\theta\) affects the critical ratio, and use the result to allow for thermally activated diffusion.**

Take \(\Delta_\infty=0\) and let a small change of the crystal's properties add a term \(f(\theta)\) to the right of (5), so that \(Aw'=Bw+f\). Multiplication by \(e^{-\lambda\theta}/A\) turns this into \((we^{-\lambda\theta})'=e^{-\lambda\theta}f/A\). Integration from the interface to great depth, with \(w\) bounded, gives
\[
w(0)=-\frac1A\int_0^\infty e^{-\lambda\theta}f(\theta)\,d\theta .
\]
The influence of a layer falls as \(e^{-\lambda\theta}\). With \(e^{2u_0}=C_v/C_i\),
\[
\lambda=\frac BA=\alpha+\frac{\xi_t(C_v+C_i)}{D_vC_v+D_iC_i}. \tag{7}
\]
For the example \(\lambda=0.01635+0.0924=0.109\) K\(^{-1}\). The memory depth \(1/\lambda\) is 9.2 K, or 3.1 mm, much less than the 20 mm over which the concentrations decay. This is why the gradient at the interface is the relevant one, provided it changes little over several memory depths.

Numerical solutions show the effect. Halving both diffusivities everywhere halves \(\xi_t\), as (4) requires. Halving them only beyond \(\theta=40\) K lowers it by 0.76 %, and only beyond 60 K by 0.084 %. The decay rate between these two depths is \(\ln(0.76/0.084)/20\approx0.11\) K\(^{-1}\), in agreement with (7).

Now let the diffusivities fall with temperature as \(D\,e^{-m\theta}\), where \(m=E_m/(kT_m^2)\) and \(E_m\) is the migration energy. On the left of (2) the diffusivities multiply \(u'\), which is zero in the unperturbed solution, so to first order the change enters through \(F\), linearly in \(D\). A constant \(f\) gives \(w(0)=-f/B\); a varying one therefore acts like its average with weight \(\lambda e^{-\lambda\theta}\). Each diffusivity in (4) is replaced by
\[
D\,\lambda\int_0^\infty e^{-\lambda\theta}e^{-m\theta}d\theta=D\,\frac{\lambda}{\lambda+m}.
\]
With rough migration energies of 0.9 eV for interstitials and 0.4 eV for vacancies, the factors are 0.967 and 0.985, and \(\xi_t\) falls by 3.5 %. Numerical integration with the full temperature dependence also gives 3.5 %.

## (g) How far can the number be trusted?

**Estimate the main effects left out, for the parameters of the example.**

The difference \(C_v-C_i\) in the denominator makes \(\xi_t\) sensitive. From (4),
\[
\frac{\partial\ln\xi_t}{\partial\ln C_v}=-\frac{D_vC_v}{D_iC_i-D_vC_v}-\frac{C_v}{C_v-C_i}=-0.12-4.0\approx-4.1 ,
\]
so a 1 % error in \(C_v\) alone moves \(\xi_t\) by about 4 %. Each effect below is applied separately, with everything else held fixed.

*Thermal stress.* Suppose thermal stress with a mean pressure of 10 MPa acts on defect relaxation volumes of one atomic volume, 0.02 nm\(^3\), inward for vacancies and outward for interstitials. The formation energies shift by 1.25 meV in opposite directions. \(C_v\) rises and \(C_i\) falls by 0.9 %, and \(\xi_t\) drops by 6.7 %.

*Dissolved oxygen.* Let oxygen at \(10^{18}\) cm\(^{-3}\), on \(5\times10^{22}\) sites per cm\(^3\), bind vacancies with an assumed energy of 1.0 eV into immobile pairs with one configuration. The number of bound vacancies per free one at \(T_m\) is \(2\times10^{-5}e^{1.0/0.1452}=0.020\). Bound vacancies are convected but do not diffuse, so the convected excess grows from 2.0 to about \(2.16\times10^{14}\) cm\(^{-3}\), which lowers \(\xi_t\) by about 7 %. Integration with the temperature-dependent bound fraction gives 7.5 %.

*Thermal drift.* A heat of transport \(Q\) adds a flux \(-D\,c\,Q\,(dT/dz)/(kT^2)=D\,c\,QG/(kT_m^2)\) towards the cold side. At the critical ratio this has the same form as the diffusive flux \(\alpha GDc\), so \(E\) is replaced by \(E+Q\) in (4). An assumed \(Q=0.2\) eV for both species raises \(\xi_t\) by 5 %.

*Temperature profile.* Replacing the assumed profile by \(T=T_m-Gz\) raises \(\xi_t\) by 1.1 %. This is small only because the two profiles differ little near the interface. By the weighting of part (f), \(\xi_t\) shifts by about the fractional change of the slope of \(1/T\) over one memory depth. A slope that relaxes exponentially to half its interface value, with a decay length of 30 mm, changes by 5 % over 3.1 mm and lowers \(\xi_t\) by about as much.

*Finite recombination.* Take a recombination constant \(k_r=4\pi r(D_i+D_v)e^{-b/kT_m}\), with capture radius \(r=0.5\) nm and an assumed barrier \(b=1.0\) eV. Since recombination changes both concentrations equally, a small deviation of \(c_vc_i\) from equilibrium relaxes in the time \(1/[k_r(C_v+C_i)]\). An interstitial diffuses about \(\sqrt{D_i/[k_r(C_v+C_i)]}=10\) µm in this time, far less than the 3.1 mm memory depth. A finite-difference solution of both species' equations with this constant places the transition at 0.1315 mm\(^2\)/(K min), within 0.1 % of (4). At \(\xi=1.1\,\xi_t\) it gives the same survivor, \(0.157\times10^{14}\) cm\(^{-3}\), for \(G=3\) and 6 K/mm, so this rate is fast in the sense of part (a). The conclusion depends on the assumed barrier: the length grows as \(e^{b/2kT_m}\), to 0.3 mm for \(b=2.0\) eV and 1.8 mm for \(b=2.5\) eV, and as it approaches the memory depth a separate dependence on \(G\) returns.

*Side surface.* The excess \(c_v-c_i\) diffuses with a weighted mean of \(D_v\) and \(D_i\), hence no faster than \(D_i\) allows. While the crystal moves through one decay length, a disturbance from the side surface therefore spreads inwards by roughly \(\sqrt{D_i/(\alpha GV)}=12\) mm or less. Surviving interstitials, however, remain mobile long after that. If their diffusivity falls as \(D_ie^{-m\theta}\), with the migration energy of 0.9 eV from part (f), the diffusion length accumulated during the whole cooling is at most \(\sqrt{D_i/(mGV)}\), which is 28 mm at \(V=0.35\) mm/min and grows as \(V^{-1/2}\) for slower pulling; the actual length is somewhat shorter because the excess spreads more slowly while vacancies are still present. In an interstitial-rich crystal the side surface can thus alter the interstitial concentration in a rim two to three centimetres wide or more, where the one-dimensional result is unreliable.

In real Czochralski silicon the transition lies, roughly, between 0.1 and 0.2 mm\(^2\)/(K min). The parameters here were chosen to land in that range, so the agreement is no prediction. Surviving vacancies later gather into voids and surviving interstitials into dislocation loops, processes outside this model. Real crystals also break the assumption of a single \(G\): the gradient varies across the radius, so at one pulling speed the centre and the edge can lie on opposite sides of \(\xi_t\).

Within the model, keeping \(|\Delta_\infty|\) below \(10^{13}\) cm\(^{-3}\) requires \(V/G\) to stay within about \(0.10/1.70=6\) % of \(\xi_t\) at every radius. The estimated shifts from stress, oxygen and thermal drift are each about as large as this window. For growing such a crystal, \(\xi_t\) therefore has to be calibrated under the actual conditions of stress and oxygen content; formula (4) supplies its dependence on the defect properties.
